# Subthreshold conduction in a random surface potential: bounds and duality

## Result and conventions

I consider the inversion sheet of a silicon nMOSFET in weak inversion, with the source at $x=0$, the drain at $x=L$, and insulating sides at $y=0$ and $y=W$. The surface potential is $\bar\psi+\delta\psi(x,y)$. Its mean $\bar\psi$ is flat between the contacts, and $\delta\psi$ is a stationary Gaussian field with zero mean and standard deviation $\sigma_\psi$. A higher $\psi$ attracts electrons. I write

$$\phi_t=\frac{k_BT}{q},\qquad \eta=\frac{\delta\psi}{\phi_t},\qquad s=\frac{\sigma_\psi}{\phi_t},\qquad \kappa=e^{\eta}.$$

Let $K$ be the drain current divided by the current of the same device with $\delta\psi=0$. Since $\langle\ln\kappa\rangle=0$, this reference device has the geometric mean of the local conductivity. I want to show three things:

1. If the averages over the channel equal ensemble averages, then $e^{-s^2/2}\le K\le e^{s^2/2}$.
2. If the channel is large in both directions compared with the correlation length and the field is statistically isotropic, then $K=1$.
3. The threshold shift at fixed current is $\Delta V_T=-n\phi_t\ln K$, so it lies between $-n\sigma_\psi^2/(2\phi_t)$ and $+n\sigma_\psi^2/(2\phi_t)$.

My device is short and wide, with $L$ near the depletion width $W_d$, which I take as the correlation length. Item 2 does not cover it, so I also need a bound that knows about $L$.

## The linear problem behind both routes

Let $V$ be the electron quasi-Fermi potential, zero at the source and $V_{DS}>0$ at the drain. With a uniform mobility $\mu$, the sheet density and the conventional sheet current density are

$$N=N_0e^{(\psi-V)/\phi_t},\qquad \mathbf J=-q\mu N\nabla V .$$

Setting $u=e^{-V/\phi_t}$ gives

$$\mathbf J=q\mu\phi_tN_0e^{\psi/\phi_t}\nabla u .$$

If $\psi$ does not depend on $V$, current conservation is linear in $u$. I normalise

$$v=\frac{u-e^{-V_{DS}/\phi_t}}{1-e^{-V_{DS}/\phi_t}},\qquad \nabla\cdot(\kappa\nabla v)=0,$$

with $v=1$ at the source, $v=0$ at the drain and $\kappa\,\partial_yv=0$ at the sides. Define the total flux

$$G=-\int_0^W\kappa\,\partial_xv\,dy .$$

A uniform channel with $\kappa=1$ has $G=W/L$, hence $K=GL/W$. The drain bias has dropped out of $K$.

For the threshold, I let the gate raise $\bar\psi$ by $\Delta V_G/n$, with constant slope factor $n$ and unchanged $\delta\psi$. The current then varies as $Ke^{V_G/(n\phi_t)}$. Keeping it fixed requires $Ke^{\Delta V_T/(n\phi_t)}=1$, which is the relation in item 3.

## Route 1: trial fields and a quarter turn

### Upper bound

Let $w=v+h$, where $h=0$ at both contacts. Integration by parts removes the cross term:

$$\int\kappa\nabla v\cdot\nabla h\,dA=0,$$

because $\kappa\nabla v$ has no divergence, $h$ vanishes at the contacts, and no flux crosses the sides. Therefore

$$\int\kappa|\nabla w|^2dA=\int\kappa|\nabla v|^2dA+\int\kappa|\nabla h|^2dA\ge\int\kappa|\nabla v|^2dA=G .$$

The last equality is another integration by parts: only the source boundary, where $v=1$, contributes. I choose $w=1-x/L$ and obtain

$$K\le\frac1{WL}\int\kappa\,dA=\langle\kappa\rangle .$$

For a Gaussian $\eta$,

$$\langle e^{\pm\eta}\rangle=\int_{-\infty}^{\infty}\frac{e^{\pm\eta-\eta^2/(2s^2)}}{\sqrt{2\pi}\,s}\,d\eta=e^{s^2/2},$$

by completing the square. Thus $K\le e^{s^2/2}$.

### Lower bound

Now let $\mathbf j$ be any divergence-free flux that does not cross the sides and carries a total $\Phi$ from source to drain. Integration by parts gives $\Phi=-\int\mathbf j\cdot\nabla v\,dA$. The Cauchy–Schwarz inequality then gives

$$\Phi^2\le\int\frac{|\mathbf j|^2}{\kappa}dA\int\kappa|\nabla v|^2dA
=G\int\frac{|\mathbf j|^2}{\kappa}dA .$$

For a flux $\mathbf j=f(y)\hat{\mathbf x}$ this becomes

$$K\ge\frac{\langle f\rangle^2}{\langle f^2\kappa^{-1}\rangle}. \tag{1}$$

The choice $f=1$ yields $K\ge1/\langle\kappa^{-1}\rangle=e^{-s^2/2}$, which completes item 1.

Both limits can be reached. If $\kappa$ depends on $x$ alone, the uniform flux solves the problem and the elements are in series. If $\kappa$ depends on $y$ alone, the linear $v$ solves it and the strips are in parallel.

### Duality for the large isotropic channel

For a channel large in both directions, I use the homogenisation theorem for stationary ergodic media with finite $\langle\kappa\rangle$ and $\langle\kappa^{-1}\rangle$. The mean fields obey $\langle\mathbf j\rangle=\kappa_*\langle\mathbf e\rangle$, where $\mathbf e$ is curl-free, $\mathbf j=\kappa\mathbf e$ is divergence-free, and isotropy makes $\kappa_*$ a scalar.

Let $\mathcal R$ rotate vectors by a quarter turn. In two dimensions it turns a divergence-free field into a curl-free one, and the reverse. I can therefore define admissible fields

$$\mathbf e'=\mathcal R\mathbf j,\qquad \mathbf j'=\mathcal R\mathbf e=\kappa^{-1}\mathbf e' .$$

They solve the conduction problem for the reciprocal medium. Averaging them gives

$$\langle\mathbf j'\rangle=\kappa_*^{-1}\langle\mathbf e'\rangle,
\qquad \kappa_*[\kappa^{-1}]=\frac1{\kappa_*[\kappa]} .$$

The reciprocal medium is $e^{-\eta}$. A centred Gaussian field has the same law as its negative, so both media have the same $\kappa_*$. Hence $\kappa_*^2=1$, and positivity selects $\kappa_*=1$. This is item 2.

### A periodic check

I also want to see the duality value come out of a direct solution. Take $\eta=B(\cos X+\cos Y)$ with an assumed amplitude $B=$ 0.5. Shifting both coordinates by half a period changes the sign of $\eta$, and the square symmetry makes $\kappa_*$ a scalar. The quarter-turn argument again demands $\kappa_*=1$.

The Fourier coefficients of $\kappa$ are $\kappa_{\mathbf p}=I_{p_x}(B)I_{p_y}(B)$, with modified Bessel functions $I_m$. Solving for the nonconstant modes gives

$$\kappa_*=\kappa_{\mathbf0}-\mathbf b^{T}\mathsf M^{-1}\mathbf b,\qquad
M_{\mathbf p\mathbf q}=\mathbf p\cdot\mathbf q\,\kappa_{\mathbf p-\mathbf q},\qquad
b_{\mathbf p}=p_x\kappa_{\mathbf p}.$$

Keeping $|p_x|,|p_y|\le2$, I get $\kappa_*=$ 1.000, while the area average is $\kappa_{\mathbf0}=$ 1.131. The internal redistribution of the current removes the excess of the area average.

### The short, wide channel

I keep $L$ fixed and let $W\to\infty$. The averages over $y$ then become ensemble averages, and item 1 still holds. To sharpen its lower limit, I let each strip carry a flux set by its own mean potential:

$$f(y)=e^{m(y)},\qquad m(y)=\frac1L\int_0^L\eta(x,y)\,dx .$$

As an assumed correlation law along the channel I take

$$\langle\eta(x,y)\eta(x',y)\rangle=s^2e^{-(x-x')^2/(2\xi^2)},\qquad \ell=\frac L\xi .$$

With $t=x/L$, the covariance of $\eta(x,y)$ and $m(y)$ is $s^2c(t)$, where

$$c(t)=\frac1\ell\sqrt{\frac\pi2}\left[\operatorname{erf}\frac{\ell t}{\sqrt2}+\operatorname{erf}\frac{\ell(1-t)}{\sqrt2}\right].$$

The variance of $m$ is $s^2\bar c$, with

$$\bar c=\int_0^1c(t)\,dt=\frac2{\ell^2}\left[\ell\sqrt{\frac\pi2}\operatorname{erf}\frac\ell{\sqrt2}-1+e^{-\ell^2/2}\right].$$

The two averages in (1) involve Gaussian variables:

$$\langle e^m\rangle=e^{s^2\bar c/2},\qquad
\langle e^{2m-\eta}\rangle=e^{s^2/2+2s^2[\bar c-c(t)]}.$$

Averaging the second over $t$ and inserting both in (1), I find

$$K\ge K_L=\frac{e^{s^2(\bar c-1/2)}}{\int_0^1e^{2s^2[\bar c-c(t)]}dt}. \tag{2}$$

As $\ell\to0$, both $c$ and $\bar c$ tend to 1, so $K_L\to e^{s^2/2}$. The lower bound meets the upper one: a channel much shorter than $\xi$ is a set of parallel strips.

## Route 2: averaging one length scale at a time

This route uses neither trial fields nor a rotation. I build the Gaussian field from $M$ independent layers,

$$\eta=\sum_{k=1}^M\eta_k,\qquad\langle\eta_k^2\rangle=\tau=\frac{s^2}{M}.$$

Each layer varies over a length much greater than that of the preceding one. I first let these length ratios tend to infinity and afterwards let $M\to\infty$. The channel is larger than every scale in both directions. The statistics are symmetric under reflection of either axis, so the averaged conductivity tensor stays diagonal.

### One small step

Suppose the finer layers have already been averaged into $\mathsf a=\operatorname{diag}(a_x,a_y)$. The next layer $\zeta$ makes the local conductivity $\mathsf ae^\zeta$. Coarser layers are constant on its scale and multiply everything by a common factor.

I apply a unit mean field along $x$ and write the local field as $\hat{\mathbf x}+\nabla\chi$, with $\langle\nabla\chi\rangle=0$. To first order in $\zeta$, flux conservation reads

$$\nabla\cdot(\mathsf a\nabla\chi)=-a_x\partial_x\zeta .$$

For a Fourier component of wavevector $\mathbf q$,

$$\chi_{\mathbf q}=\frac{i a_xq_x}{a_xq_x^2+a_yq_y^2}\zeta_{\mathbf q},\qquad
(\partial_x\chi)_{\mathbf q}=-\frac{a_xq_x^2}{a_xq_x^2+a_yq_y^2}\zeta_{\mathbf q}.$$

The mean flux through second order is

$$a_x\left\langle e^\zeta(1+\partial_x\chi)\right\rangle
=a_x\left[1+\tau\left(\frac12-N_x\right)\right],$$

where

$$N_x=\left\langle\frac{a_xq_x^2}{a_xq_x^2+a_yq_y^2}\right\rangle_{\mathbf q}$$

is averaged over the normalised power spectrum of the layer. The second-order part of $\partial_x\chi$ has zero mean and adds nothing. Odd orders vanish because $\zeta$ and $-\zeta$ have the same law, so the remainder is of order $\tau^2$.

### Adding the steps

There are $M$ steps, and their remainders sum to order $M\tau^2=s^4/M$, which tends to zero. With $\theta$ as the variance averaged so far, the steps become

$$\frac{d\ln a_x}{d\theta}=\frac12-N_x,\qquad
\frac{d\ln a_y}{d\theta}=\frac12-N_y,\qquad N_x+N_y=1. \tag{3}$$

The start is $a_x=a_y=1$, the end is $\theta=s^2$, and $K=a_x$ there. All parts of the result follow from (3):

- **Bounds.** Since $0\le N_x\le1$, integration gives $-s^2/2\le\ln K\le s^2/2$.
- **Series limit.** If every wavevector points along $x$, then $N_x=1$ and $K=e^{-s^2/2}$.
- **Parallel limit.** If every wavevector points along $y$, then $N_x=0$ and $K=e^{s^2/2}$.
- **Duality value.** The sum of the two equations vanishes, so $a_xa_y=1$. An isotropic field keeps $a_x=a_y$, which leaves $K=1$.

The relation $\Delta V_T=-n\phi_t\ln K$ turns these into the threshold limits of item 3.

The same picture tells me what shortening the channel does. Suppose an isotropic field has some layers much finer than $L$ and the others much coarser, with total variance $s_>^2$ in the coarse group. The fine group averages to a factor 1. The coarse group is constant along each strip, and a wide channel adds the strips in parallel, so $K=e^{s_>^2/2}$.

## Numbers for the model device

I set $T=$ 300 K and $L=$ 25 nm. For silicon I use the compiled static dielectric constant 11.7 (Ioffe Institute, 300 K). The acceptor density 2 × 10¹⁸ cm$^{-3}$ and band bending 0.8 V are assumed. The one-dimensional depletion formula then gives

$$W_d=\sqrt{\frac{2\varepsilon_r\varepsilon_0\psi_s}{qN_A}},$$

or 22.7 nm. I take $\xi=W_d$ as a model assumption, so $\ell=$ 1.10. I also assume $\sigma_\psi=$ 30 mV and $n=$ 1.3. This makes $\phi_t=$ 25.9 mV and $s=$ 1.16.

| Case | $K$ | $\Delta V_T$ (mV) |
|---|---:|---:|
| Series limit | 0.510 | 22.6 |
| Large isotropic channel | 1 | 0 |
| Lower bound (2) for the short, wide channel | 1.73 | −18.4 |
| Parallel limit | 1.96 | −22.6 |

The short, wide model device must lie between the last two rows. Its lower bound exceeds 1, so the duality value is excluded for it. Its threshold is below that of the uniform reference device.

## What each route assumes

**Both routes** assume a conserved sheet current, uniform mobility, Boltzmann statistics, and a potential independent of the quasi-Fermi potential. They take a flat mean potential between ideal contacts. The threshold conversion further needs constant $n$ and a fluctuation $\delta\psi$ that does not change with gate bias.

**Route 1** needs no small disorder and no separation of scales.

- The bounds in terms of area averages hold for each sample with positive $\kappa$. The Gaussian law and self-averaging turn them into $e^{\pm s^2/2}$.
- The duality argument uses two dimensions, a scalar $\kappa_*$ (ensured by statistical isotropy or square symmetry), equal laws for $\eta$ and $-\eta$, and a channel much larger than $\xi$ in both directions.
- Bound (2) needs $W\gg\xi$ and the assumed correlation law along $x$, but no large $L/\xi$.

**Route 2** needs a Gaussian field made of widely separated length scales, reflection symmetry, and an expansion whose remainder is uniformly of order $\tau^2$ at each step. The total variance $s^2$ may be finite, since each step alone is small. Isotropy is sufficient for $K=1$; the bounds and $a_xa_y=1$ do not use it. For a field with a single correlation length, I rely on Route 1.